\section*{Freeze-Out of Acoustic Broadening for a Zero-Momentum GaAs Exciton}

\section{A fivefold cooling and a thousandfold narrowing}

For a model exciton at rest in bulk GaAs, scattering by longitudinal acoustic phonons gives a width of $0.274\,\mu\mathrm{eV}$ at $1\,\mathrm{K}$ and $2.44\times10^{-4}\,\mu\mathrm{eV}$ at $0.2\,\mathrm{K}$. The temperature has fallen by a factor of five and the width by a factor of about 1100. Between $4.2$ and $10\,\mathrm{K}$, by contrast, the width follows a nearly straight line. Some energy of order $k_B\times1\,\mathrm{K}$ must separate the two regimes, although an acoustic branch has no gap.

The energy comes from the conservation laws. An exciton at the bottom of its band has no kinetic energy to give away, so it can scatter only by absorbing a phonon. If the phonon has wave vector $q$, the exciton takes up the momentum $\hbar q$ and the energy $\hbar s q$, where $s$ is the sound speed. With translational mass $M$ and a parabolic band,
\begin{equation}
\frac{\hbar^2q^2}{2M}=\hbar s q .
\end{equation}
The root $q=0$ is no scattering at all. Dividing by $\hbar q$ gives the other root,
\begin{equation}
q_0=\frac{2Ms}{\hbar},\qquad E_0=\hbar s q_0=2Ms^2,\qquad
T_0=\frac{2Ms^2}{k_B}. \label{eq:scale}
\end{equation}
Phonons of lower energy are plentiful, but they carry too little momentum for their energy: for $q<q_0$ an exciton that took up the momentum $\hbar q$ would gain less kinetic energy than the phonon supplies.

Take rough typical values for GaAs: electron and hole masses of $0.067$ and $0.45$ free-electron masses, hence $M=0.517\,m_0=4.71\times10^{-31}\,\mathrm{kg}$, and $s=5000\,\mathrm{m/s}$. Then
\begin{equation}
E_0=2(4.71\times10^{-31})(5000)^2\,\mathrm{J}
=2.36\times10^{-23}\,\mathrm{J}=0.147\,\mathrm{meV},
\end{equation}
so $T_0\simeq1.7\,\mathrm{K}$. This is the estimate. What happens at $T_0$, and how sharply, depends on the scattering rate.

\section{The rate for an exciton at rest}

A longitudinal wave changes the local volume by the fraction $\nabla\cdot\mathbf u$, and the exciton energy by $D\,\nabla\cdot\mathbf u$, where $D$ is the deformation potential of the gap. This form assumes a wavelength long compared with the exciton. In a crystal of density $\rho$ and volume $V$, a mode of frequency $sq$ enters $\mathbf u$ with amplitude $\sqrt{\hbar/(2\rho Vsq)}$, and the divergence supplies a factor $q$. The squared coupling is therefore
\begin{equation}
|g_q|^2=D^2q^2\,\frac{\hbar}{2\rho Vsq}
=\frac{\hbar D^2q}{2\rho sV}.
\end{equation}

Let $n(q)=[\exp(\hbar sq/k_BT)-1]^{-1}$ be the phonon occupation. At leading order in the coupling, the golden rule gives the rate of scattering out of the state at rest:
\begin{equation}
W=\frac{2\pi}{\hbar}\sum_{\mathbf q}|g_q|^2\,n(q)\,
\delta\!\left(\frac{\hbar^2q^2}{2M}-\hbar sq\right).
\end{equation}
Nothing here depends on direction, so $\sum_{\mathbf q}\to (V/2\pi^2)\int q^2\,dq$. Collecting the constants,
\begin{equation}
W=\frac{D^2}{2\pi\rho s}\int_0^\infty dq\,q^3n(q)\,
\delta\!\left(\frac{\hbar^2q^2}{2M}-\hbar sq\right).
\end{equation}
At $q_0$ the argument of the delta function has slope
\begin{equation}
\frac{\hbar^2q_0}{M}-\hbar s=2\hbar s-\hbar s=\hbar s ,
\end{equation}
so the delta function contributes $1/(\hbar s)$. At $q=0$ the slope is also finite, while $q^3n(q)$ vanishes as $q^2$; that root contributes nothing. Hence
\begin{equation}
\hbar W=w_0\,n(q_0),\qquad
w_0=\frac{D^2q_0^3}{2\pi\rho s^2}
=\frac{4D^2M^3s}{\pi\rho\hbar^3}. \label{eq:width}
\end{equation}
I use $\hbar W$ as the full width due to this process. Emission would require $\hbar^2q^2/2M+\hbar sq=0$, which has no solution with $q>0$, so no spontaneous process survives at zero temperature.

With $D=8.5\,\mathrm{eV}$ and $\rho=5320\,\mathrm{kg/m^3}$, again rough values, $w_0=1.23\,\mu\mathrm{eV}$. The deformation potential and the density set the size of the width; within this model they do not enter $T_0$.

\section{What freezes out, and where}

Put $y=T_0/T$, so that $n(q_0)=1/(e^y-1)$. For small $y$,
\begin{equation}
\frac1{e^y-1}=\frac1y\,\frac1{1+y/2+y^2/6+\cdots}
=\frac1y-\frac12+\frac{y}{12}+\cdots ,
\end{equation}
where the last coefficient is $-1/6+1/4=1/12$. The warm and cold limits of the width are
\begin{align}
\hbar W&\simeq w_0\left(\frac{T}{T_0}-\frac12+\frac{T_0}{12T}\right),
&&T\gg T_0,\\
\hbar W&\simeq w_0e^{-T_0/T},&&T\ll T_0 .
\end{align}
The classical slope is $w_0/T_0=0.723\,\mu\mathrm{eV/K}$. The term $-1/2$ shifts the line without changing its slope. At $4.2\,\mathrm{K}$ the width is $2.46\,\mu\mathrm{eV}$, or $0.81$ of the unshifted linear law $w_0T/T_0$, although the curve is still nearly straight.

At $T_0$ itself, $n=1/(e-1)=0.58$ and the width is $0.72\,\mu\mathrm{eV}$. The process is far from frozen. A definite marker for the bend is the temperature at which the slope has dropped to half its classical value. Since $dn/dy=-e^y/(e^y-1)^2$ and $dy/d(T/T_0)=-y^2$,
\begin{equation}
\frac{dn}{d(T/T_0)}=\frac{y^2e^y}{(e^y-1)^2}=\frac12 .
\end{equation}
The solution is $T=0.335\,T_0=0.57\,\mathrm{K}$. There $y=2.98$ and $n=1/(e^{2.98}-1)\simeq0.05$. Thus $1.7\,\mathrm{K}$ is the energy scale expressed as a temperature, while the visible bend lies near $0.6\,\mathrm{K}$.

The opening ratio now follows. At $0.2\,\mathrm{K}$, $y=8.53$ and $w_0e^{-y}=2.4\times10^{-4}\,\mu\mathrm{eV}$, which is $1.7\times10^{-3}$ of the linear law at that temperature.

\section{The photon's momentum matters}

A photon of $1.515\,\mathrm{eV}$ in a medium of refractive index $3.6$ has wave vector
\begin{equation}
K=\frac{3.6\times1.515\,\mathrm{eV}}{197.3\,\mathrm{eV\,nm}}
=0.0276\,\mathrm{nm^{-1}},
\end{equation}
against $q_0=0.0447\,\mathrm{nm^{-1}}$. The ratio $k=K/q_0$ is $0.619$, so a bulk exciton made by one photon is not at rest on the scale that matters here.

Let $\mu$ be the cosine of the angle between $\mathbf K$ and $\mathbf q$. Using $\hbar s=\hbar^2q_0/2M$, the energy mismatches for absorption and emission are
\begin{align}
\frac{\hbar^2(\mathbf K+\mathbf q)^2}{2M}-\frac{\hbar^2K^2}{2M}-\hbar sq
&=\frac{\hbar^2q}{2M}(q+2K\mu-q_0),\\
\frac{\hbar^2(\mathbf K-\mathbf q)^2}{2M}-\frac{\hbar^2K^2}{2M}+\hbar sq
&=\frac{\hbar^2q}{2M}(q-2K\mu+q_0).
\end{align}
Absorption thus selects $q=q_0-2K\mu$, a range of phonons instead of one. Emission selects $q=2K\mu-q_0$, which is positive for some angle if $K>q_0/2$, that is, if the exciton speed $\hbar K/M$ exceeds $s$. Here the speed is $1.24\,s$, and emission is open. The margin is thin: at the same $s$ emission closes for $M>0.64\,m_0$, and the $[111]$ mass and sound speed used in the last section give $k\simeq0.31$.

The sum over modes is now $(V/4\pi^2)\int q^2dq\int d\mu$. Integrating the delta function over $\mu$ gives $M/(\hbar^2Kq)$ wherever the root lies within $-1\le\mu\le1$. For $K>q_0/2$,
\begin{equation}
W=\frac{D^2M}{4\pi\rho s\hbar^2K}
\left[\int_0^{q_0+2K}\!q^2n\,dq
+\int_0^{2K-q_0}\!q^2(n+1)\,dq\right]. \label{eq:moving}
\end{equation}
For $K<q_0/2$ the second integral is absent and the first starts at $q_0-2K$. As $K\to0$ its range has length $4K$, so the bracket tends to $4Kq_0^2n(q_0)$; with $M=\hbar q_0/2s$ this returns Eq.~\eqref{eq:width}.

At very low temperature both thermal integrals approach $\int_0^\infty q^2n\,dq=2\zeta(3)(k_BT/\hbar s)^3$, and the spontaneous part is $(2K-q_0)^3/3$. Since $k_BT/\hbar s=q_0T/T_0$ and the prefactor times $\hbar$ equals $w_0/(4q_0^2K)$,
\begin{equation}
\hbar W\simeq w_0\left[\frac{(2k-1)^3}{12k}
+\frac{\zeta(3)}{k}\left(\frac{T}{T_0}\right)^3\right].
\end{equation}
This requires $T\ll(2k-1)T_0\simeq0.4\,\mathrm{K}$. The constant is $2.2\times10^{-3}\,\mu\mathrm{eV}$. At $0.1\,\mathrm{K}$ the formula gives $2.7\times10^{-3}\,\mu\mathrm{eV}$, in agreement with the full integrals, whereas the exciton at rest has only $4.8\times10^{-8}\,\mu\mathrm{eV}$. The exponential freeze-out has been replaced by a power law on a small constant. This holds for $k>1/2$; for $k<1/2$ the loss stays exponential, with the lowest allowed phonon energy reduced to $(1-2k)E_0$.

From $0.5$ to $10\,\mathrm{K}$ the order is reversed: at $1\,\mathrm{K}$ the moving exciton has $0.197\,\mu\mathrm{eV}$ against $0.274\,\mu\mathrm{eV}$ at rest. The warm end of this reversal follows from inserting $n\simeq q_0T/(qT_0)-1/2$ into Eq.~\eqref{eq:moving}:
\begin{equation}
\frac{\hbar W}{w_0}\simeq\frac{1+4k^2}{4k}\frac{T}{T_0}
-\left(k+\frac1{12k}\right)
=1.02\,\frac{T}{T_0}-0.75 .
\end{equation}
The slope is almost that of the exciton at rest, but the offset is $-0.75$ instead of $-0.5$. The moving exciton absorbs phonons up to $q_0+2K$, and these energetic phonons fall short of classical occupation sooner. These figures ignore the exciton's size. If the electron carried all the coupling, a radius of $12\,\mathrm{nm}$ would lower the slope to about $0.65\,w_0/T_0$, against $0.81\,w_0/T_0$ for the exciton at rest, and the two slopes would no longer be nearly equal.

Equations~\eqref{eq:width} and \eqref{eq:moving} were tested against direct sums over phonon momenta with a narrow Gaussian in place of the delta function. Absorption was compared for $K=0$ at $0.3$, $1$ and $3\,T_0$, and for $k=0.3$, $0.619$ and $1.5$ at $T_0$; emission was compared for $k=1.5$ at $T_0$. The largest relative difference was $1.0\times10^{-3}$.

\section{A quantum well: zero momentum, but a spread of energies}

Light at normal incidence on a quantum well creates an exciton with zero in-plane momentum. The well, however, absorbs any recoil along its normal, so the phonon component $q_z$ is free. With in-plane component $\kappa$, conservation requires $\hbar^2\kappa^2/2M=\hbar sq$, or $\kappa^2=q_0q$. Then $q^2=\kappa^2+q_z^2=q_0q+q_z^2$, whose positive root is
\begin{equation}
q=\frac{q_0}{2}\left(1+\sqrt{1+\frac{4q_z^2}{q_0^2}}\right)\ge q_0 .
\end{equation}
The energy $2Ms^2$ is now a threshold instead of the single allowed value.

The mode sum is $V(2\pi)^{-2}\int dq_z\int\kappa\,d\kappa$, with $\kappa\,d\kappa=d(\kappa^2)/2$. The derivative of the energy mismatch with respect to $\kappa^2$ is $(\hbar^2/2M)(1-q_0/2q)$, so
\begin{equation}
W_{\rm well}=\frac{D^2M}{4\pi\rho s\hbar^2}
\int_{-\infty}^{\infty}\!dq_z\,|F(q_z)|^2
\frac{q\,n(q)}{1-q_0/2q}.
\end{equation}
Here $F$ is the Fourier transform of the confined density. For infinite barriers a distance $L$ apart, $F=(\sin a/a)/(1-a^2/\pi^2)$ with $a=q_zL/2$. It extends to $q_z\sim2\pi/L$, which for $L=10\,\mathrm{nm}$ is about $14\,q_0$. Most of the allowed phonons therefore have energies well above $E_0$, and the half-slope temperature rises from $0.57$ to $3.15\,\mathrm{K}$, with $M$, $s$ and bulk phonons held fixed.

Far below $T_0$ the threshold takes over. There $q\simeq q_0+q_z^2/q_0$, and integrating $\exp(-\hbar sq/k_BT)$ over $q_z$ gives $\sqrt T\,e^{-T_0/T}$. The apparent activation energy is therefore $E_0+k_BT/2$, or $1.025\,E_0$ at $T_0/20$; the full integral gives $1.027\,E_0$.

This comparison isolates the effect of free $q_z$. It omits the in-plane size of the exciton, which weakens coupling at large $\kappa$. This is not a small correction: for hydrogen-like in-plane radii of $8$ to $12\,\mathrm{nm}$ the half-slope temperature would be roughly $2.0$ to $2.6\,\mathrm{K}$, depending on the radius and on how the coupling is shared between electron and hole, still well above the bulk value. Also omitted is the change of hole mass by confinement, which moves the threshold in proportion to $M$.

\section{How far to trust the number for GaAs}

The least secure input is $M$. Adding electron and hole masses is correct for simple isotropic bands, but the valence band of GaAs is degenerate and anisotropic. Rough heavy-hole masses and sound speeds give $T_0=1.2\,\mathrm{K}$ along $[100]$ and $3.7\,\mathrm{K}$ along $[111]$. Averaging such direction-dependent values over all phonon directions moves the bend from $0.6$ to about $0.9\,\mathrm{K}$. These figures show the sensitivity; they do not replace a calculated exciton dispersion. The degeneracy also gives a second, lighter exciton branch that meets the heavy one at zero momentum. With a light-hole mass of about $0.09\,m_0$, the simple mass sum puts its scale near $0.5\,\mathrm{K}$. Scattering into that branch is left out here. For a pure volume coupling the zero-momentum state, averaged over phonon directions, divides equally between the two branches. With simple mass sums the heavy-branch width is then halved, the light branch exceeds it more than tenfold at $0.2\,\mathrm{K}$, and the narrowing between $1$ and $0.2\,\mathrm{K}$ is a factor of about 100 instead of 1100. Transverse phonons, which can couple through shear of the valence band, have a lower scale, $0.6\,\mathrm{K}$ for $s=3000\,\mathrm{m/s}$, so their contribution would persist to lower temperatures. In bulk, the exciton also mixes with light. A rough longitudinal--transverse splitting of $0.08\,\mathrm{meV}$ (listed in the output as the polariton splitting) is $0.54\,E_0$, so the parabola itself is doubtful near the photon's momentum. The doubt reaches $q_0$, where the lower polariton branch lies about $0.34\,E_0$ below the parabola. For an exciton that couples to light, absorption onto that branch then needs a phonon of roughly $2.0\,\mathrm{K}$ if it starts at the transverse energy, or $2.5\,\mathrm{K}$ if it starts at the longitudinal one. Other channels open as well. From the longitudinal energy, absorption onto the upper polariton branch needs only about $0.6\,\mathrm{K}$, and absorption onto the longitudinal branch keeps $1.7\,\mathrm{K}$. From either energy the exciton can also emit a phonon and drop onto the lower branch, which leaves a width of roughly $0.02$ to $0.05\,\mu\mathrm{eV}$ at zero temperature. The freeze-out therefore does not survive for such an exciton. Disorder and radiative decay add widths that do not vanish on cooling and can hide a microelectronvolt contribution.

For the exciton at rest, other approximations are milder. The width at $T_0$ is $0.005\,E_0$, which supports the use of the golden rule, and $q_0$ is $0.004$ of $2\pi$ divided by the lattice constant, where the sound branch is linear. For a rough exciton radius of $12\,\mathrm{nm}$ the electron's form factor at $q_0$ is $0.90$. If the electron carried all the coupling, the width at rest would fall by the factor $0.90^2=0.81$; since $q_0$ is fixed, $T_0$ would not move.

For the stated problem, a zero-momentum exciton in bulk with its mixing with light left out, the estimate is $T_0\simeq1.7\,\mathrm{K}$, with the bend near $0.6\,\mathrm{K}$ and, at leading order in the coupling, exponential loss below it. At low enough temperature two-phonon scattering, which falls only as a power of $T$, takes over. The uncertainty in $M$ and $s$ leaves the scale at one to a few kelvin for the heavy branch alone; in real GaAs the light branch can carry the scattering to lower temperatures. The numerical output lists the widths and the sizes of several neglected effects.

\section*{Computed values}
\begin{verbatim}
INPUTS (rough typical GaAs values)
electron mass = 0.067 m0; hole mass = 0.45 m0
exciton mass M = 0.517 m0
LA sound speed = 5000 m/s; density = 5320 kg/m^3
deformation potential = 8.5 eV
photon energy = 1.515 eV; index = 3.6
MAIN RESULT, exciton at rest in bulk
phonon wave vector q0 = 0.0447 nm^-1
phonon energy 2Ms^2 = 0.1470 meV
temperature scale T0 = 1.706 K
occupation at T0 = 0.5820
half-slope knee = 0.3352 T0 = 0.572 K
width per unit occupation = 1.234 micro-eV
classical slope = 0.723 micro-eV/K
WIDTHS: K=0 / linear law / photon K (micro-eV)
T=0.100 K: 4.832e-08 / 0.0723 / 2.671e-03
T=0.200 K: 2.442e-04 / 0.1447 / 4.973e-03
T=0.500 K: 4.211e-02 / 0.3617 / 3.509e-02
T=1.000 K: 2.739e-01 / 0.7234 / 1.970e-01
T=1.706 K: 7.180e-01 / 1.2337 / 5.793e-01
T=4.200 K: 2.463e+00 / 3.0382 / 2.283e+00
T=10.000 K: 6.634e+00 / 7.2337 / 6.514e+00
width/linear law at 0.2 K = 1.69e-03
width/linear law at 4.2 K = 0.811
NEGLECTED EFFECTS
photon wave vector = 0.0276 nm^-1
photon wave vector/q0 = 0.619
exciton speed/sound speed at photon K = 1.238
T=0 width at photon K = 2.23e-03 micro-eV
polariton splitting (rough) = 0.08 meV
polariton splitting/E0 = 0.54
[100]: hole 0.35 m0, s 4700 m/s, T0 1.22 K
[111]: hole 0.90 m0, s 5400 m/s, T0 3.72 K
TA branch: s 3000 m/s, T0 0.61 K
E0/binding energy (4.2 meV) = 0.035
q0/(2 pi/lattice constant) = 0.0040
exciton radius (rough) = 12 nm
electron form factor at q0 = 0.899
K=0 width at T0 / E0 = 0.0049
10 nm well: half-slope knee = 3.15 K
well knee shift, doubled q_z cutoff = 4.4e-05 K
well activation/E0 near T0/20 = 1.027
NUMERICAL CHECKS
largest bulk rate discrepancy = 1.0e-03
well rate discrepancy = 2.2e-04
\end{verbatim}
